# Why a noisy reference gauge flattens a calibration line: a numerical check

```python
"""
Claim under test: regression of a tool signal y on a noisy reference reading x
has the large-sample slope  lam * b,  lam = var(t) / (var(t) + var(u)),  where
  t = true film thickness (nm), mean mu, standard deviation sd_t
  x = t + u      reference reading (nm), u = reference error, deviation sd_u
  y = a + b*t + v  tool signal (counts/s), v = tool error, deviation sd_v
Errors are zero-mean and uncorrelated with t and each other unless stated.
Example: X-ray fluorescence on Mo films, stylus reference; rough typical values.
"""
import math
import numpy as np
from scipy.integrate import quad
from scipy.stats import norm, t as student

mu, sd_t, sd_u = 50.0, 2.0, 1.0
a, b, sd_v = 200.0, 100.0, 35.0
n_wafers = 25
lam = sd_t**2 / (sd_t**2 + sd_u**2)
sd_x = math.hypot(sd_t, sd_u)


def best_line(x, y, weight):
    """Weighted least-squares intercept and slope, solved numerically."""
    root = np.sqrt(weight)
    design = np.column_stack([root, root * x])
    return np.linalg.lstsq(design, root * y, rcond=None)[0]


def close(value, target, rel=1e-7):
    return abs(value - target) <= rel * abs(target)


# Skewed discrete distributions: all combinations enumerated, nothing Gaussian.
t_val, t_pr = np.array([40.0, 47.0, 60.0]), np.array([0.5, 0.3, 0.2])
u_val, u_pr = np.array([-2.0, 6.0]), np.array([0.75, 0.25])
v_val, v_pr = np.array([-10.0, 30.0]), np.array([0.75, 0.25])
T, U, V = (g.ravel() for g in np.meshgrid(t_val, u_val, v_val, indexing="ij"))
P = np.einsum("i,j,k->ijk", t_pr, u_pr, v_pr).ravel()
var_t_disc = t_pr @ t_val**2 - (t_pr @ t_val)**2
var_u_disc = u_pr @ u_val**2
lam_disc = var_t_disc / (var_t_disc + var_u_disc)
slope_disc = best_line(T + U, a + b * T + V, P)[1]
assert close(slope_disc, b * lam_disc)
# Assigned setpoints: truth scatters about the recorded value; no attenuation.
slope_setpoint = best_line(T, a + b * (T + U) + V, P)[1]
assert close(slope_setpoint, b)

# Gaussian population represented by product quadrature nodes.
node, wt = np.polynomial.hermite_e.hermegauss(6)
wt = wt / wt.sum()
z1, z2, z3, z4 = (g.ravel() for g in np.meshgrid(node, node, node, node,
                                                 indexing="ij"))
W = np.einsum("i,j,k,l->ijkl", wt, wt, wt, wt).ravel()
t, u, v = mu + sd_t * z1, sd_u * z2, sd_v * z3
x, y = t + u, a + b * t + v
icpt_fit, slope_fit = best_line(x, y, W)
assert close(slope_fit, lam * b)
assert close(icpt_fit, a + b * (1 - lam) * mu)
slope_quiet_tool = best_line(x, a + b * t, W)[1]
assert close(slope_quiet_tool, slope_fit)
slope_reverse = 1 / best_line(y, x, W)[1]
assert close(slope_reverse, b + sd_v**2 / (b * sd_t**2))

# Errors correlated with the truth and with each other.
k, h, c = 0.1, -7.0, 30.0
u_gen = u + k * (t - mu)
v_gen = v + c * u + h * (t - mu)
C_tu, C_tv = k * sd_t**2, h * sd_t**2
C_uv = c * sd_u**2 + k * h * sd_t**2
C_uu = sd_u**2 + k**2 * sd_t**2
general = (b * (sd_t**2 + C_tu) + C_tv + C_uv) / (sd_t**2 + 2 * C_tu + C_uu)
assert close(best_line(t + u_gen, a + b * t + v_gen, W)[1], general)
slope_shared = best_line(x, y + b * u, W)[1]
slope_shared_double = best_line(x, y + 2 * b * u, W)[1]
assert close(slope_shared, b) and slope_shared_double > b


# Mean true thickness for a given reading, by direct Bayes integration.
def mean_truth(reading):
    def density(s):
        return norm.pdf(s, mu, sd_t) * norm.pdf(reading - s, 0, sd_u)
    lo, hi = mu - 9 * sd_t, mu + 9 * sd_t
    opts = dict(points=[reading], epsabs=1e-12, limit=200)
    top = quad(lambda s: s * density(s), lo, hi, **opts)[0]
    return top / quad(density, lo, hi, **opts)[0]


for reading in (46.0, 51.0, 54.0):
    assert close(mean_truth(reading), mu + lam * (reading - mu))

# Prediction error of the two lines, and thickness error after inversion.
rms_fit = math.sqrt(W @ (y - icpt_fit - slope_fit * x)**2)
rms_true = math.sqrt(W @ (y - a - b * x)**2)
s_res = math.sqrt(sd_v**2 + b**2 * sd_t**2 * (1 - lam))
assert close(rms_fit, s_res) and rms_fit < rms_true
film = 54.0
signal = a + b * film
inverted = (signal - icpt_fit) / slope_fit
assert close(inverted, mu + (film - mu) / lam)

# Repeated finite calibrations; second reading used only for the correction.
rng = np.random.default_rng(20)


def covariance(p, q):
    dp = p - p.mean(axis=-1, keepdims=True)
    dq = q - q.mean(axis=-1, keepdims=True)
    return (dp * dq).sum(axis=-1) / (p.shape[-1] - 1)


def simulate(shape):
    truth = rng.normal(mu, sd_t, shape)
    x1 = truth + rng.normal(0, sd_u, shape)
    x2 = truth + rng.normal(0, sd_u, shape)
    tool = a + b * truth + rng.normal(0, sd_v, shape)
    plain = covariance(x1, tool) / covariance(x1, x1)
    fixed = covariance((x1 + x2) / 2, tool) / covariance(x1, x2)
    return plain, fixed


runs = 100000
plain, fixed = simulate((runs, n_wafers))
sd_slope = s_res / (sd_x * math.sqrt(n_wafers - 3))
t_limit = (b - lam * b) * sd_x * math.sqrt(n_wafers - 1) / s_res
p_above = student.sf(t_limit, n_wafers - 1)
frac_above = np.mean(plain > b)
# Tolerances: five standard errors of the simulation, 2 % for the deviation.
assert abs(plain.mean() - lam * b) < 5 * sd_slope / math.sqrt(runs)
assert close(plain.std(), sd_slope, 0.02)
assert abs(frac_above - p_above) < 5 * math.sqrt(p_above / runs)
q16, q50, q84 = np.quantile(fixed, [0.16, 0.5, 0.84])
assert abs(q50 - b) < 3.0  # a ratio estimate keeps a small finite-sample bias
big_n = 400000
plain_big, fixed_big = simulate((big_n,))
sd_slope_big = s_res / (sd_x * math.sqrt(big_n - 3))
assert abs(plain_big - lam * b) < 5 * sd_slope_big
assert abs(fixed_big - b) < 0.5  # several standard errors at this sample size

# Design: averaging readings or widening the thickness range.
repeats = 4
lam_avg = sd_t**2 / (sd_t**2 + sd_u**2 / repeats)
truth = rng.normal(mu, sd_t, big_n)
avg = truth + rng.normal(0, sd_u, (repeats, big_n)).mean(axis=0)
tool = a + b * truth + rng.normal(0, sd_v, big_n)
slope_avg = covariance(avg, tool) / covariance(avg, avg)
assert abs(slope_avg - lam_avg * b) < 0.5  # several simulation standard errors
wide_t = mu + 2 * sd_t * z1
slope_wide = best_line(wide_t + u, a + b * wide_t + v, W)[1]
assert close(slope_wide, b * 4 * sd_t**2 / (4 * sd_t**2 + sd_u**2))
goal = 0.99
need_repeats = math.ceil(goal / (1 - goal) * sd_u**2 / sd_t**2)
need_spread = sd_u * math.sqrt(goal / (1 - goal))
need_t = mu + need_spread * z1
assert close(best_line(need_t + u, a + b * need_t, W)[1], goal * b)

# Neglected effects, each fitted on the quadrature population.
absorb = 8000.0   # rough effective attenuation length, Mo K lines, nm
curved = a + b * absorb * (-np.expm1(-t / absorb))
slope_curved = best_line(x, curved, W)[1]
mean_gain = b * math.exp(-mu / absorb + sd_t**2 / (2 * absorb**2))
assert close(slope_curved, lam * mean_gain, 1e-6)
mismatch = 0.5    # rms stylus-to-X-ray spot difference, uncorrelated with t, nm
x_spot = t + u + mismatch * z4
slope_spot = best_line(x_spot, y, W)[1]
var_spot = W @ (x_spot - W @ x_spot)**2
spot_corrected = slope_spot * var_spot / (var_spot - sd_u**2)
assert close(spot_corrected, b * sd_t**2 / (sd_t**2 + mismatch**2))
scale = 0.01      # stylus scale error
slope_scale = best_line((1 + scale) * t + u, y, W)[1]
slope_prop = best_line(t + u * t / mu, y, W)[1]
rho, dens_sd = 0.2, 0.005   # density-thickness correlation, relative spread
dens = dens_sd * (rho * z1 + math.sqrt(1 - rho**2) * z4)
slope_dens = best_line(x, a + b * t * (1 + dens), W)[1]
assert close(slope_dens, lam * b * (1 + mu * rho * dens_sd / sd_t))
count_time = 10.0
count_noise = math.sqrt((a + b * mu) / count_time)
dens_noise = b * mu * dens_sd

S = "counts/s per nm"
print(f"Mean thickness {mu:.0f} nm; true spread {sd_t:.1f} nm")
print(f"Stylus repeatability {sd_u:.1f} nm; observed spread {sd_x:.3f} nm")
print(f"True variance {sd_t**2:.2f} nm^2; observed {sd_x**2:.2f} nm^2")
print(f"Tool: background {a:.0f} counts/s, true slope {b:.0f} {S}")
print(f"Tool noise {sd_v:.0f} counts/s; wafers {n_wafers}")
print(f"Counting noise in {count_time:.0f} s: {count_noise:.1f} counts/s")
print(f"Density-scatter noise: {dens_noise:.1f} counts/s")
print(f"Attenuation factor {lam:.3f} (no unit)")
print(f"Fitted slope {slope_fit:.2f} {S}")
print(f"Fitted intercept {icpt_fit:.1f} counts/s")
print(f"Fitted slope with noiseless tool {slope_quiet_tool:.2f} {S}")
print(f"Inverted reverse-regression slope {slope_reverse:.2f} {S}")
print(f"Skewed discrete case: factor {lam_disc:.4f}, slope {slope_disc:.2f} {S}")
print(f"Assigned-setpoint slope {slope_setpoint:.2f} {S}")
print(f"Shared error, equal in nm: slope {slope_shared:.2f} {S}")
print(f"Shared error, doubled in tool: slope {slope_shared_double:.2f} {S}")
print(f"Mean truth when stylus reads 54 nm: {mean_truth(54.0):.2f} nm")
print(f"Rms prediction error, fitted line {rms_fit:.1f} counts/s")
print(f"Rms prediction error, true line {rms_true:.1f} counts/s")
print(f"Film of {film:.0f} nm: mean signal {signal:.0f} counts/s")
print(f"Its thickness from inverted fitted line {inverted:.2f} nm")
print(f"Simulated calibrations: {runs}")
print(f"Slope mean, simulated {plain.mean():.2f} {S}")
print(f"Slope deviation: formula {sd_slope:.2f}, simulated {plain.std():.2f} {S}")
print(f"Chance slope exceeds truth: formula {100*p_above:.2f} %")
print(f"Chance slope exceeds truth: simulated {100*frac_above:.2f} %")
print(f"Corrected slope, {n_wafers} wafers: median {q50:.1f} {S}")
print(f"Corrected slope, 16-84 % range: {q16:.1f} to {q84:.1f} {S}")
print(f"With {big_n} wafers: plain {plain_big:.2f}, corrected {fixed_big:.2f} {S}")
print(f"Average of {repeats} readings: factor {lam_avg:.4f} (no unit)")
print(f"Average of {repeats} readings: simulated slope {slope_avg:.2f} {S}")
print(f"True spread doubled to {2*sd_t:.0f} nm: slope {slope_wide:.2f} {S}")
print(f"For factor {goal:.2f}: {need_repeats} readings per wafer")
print(f"For factor {goal:.2f}: or true spread {need_spread:.2f} nm, one reading")
print(f"Mo K-line attenuation length (rough) {absorb/1000:.0f} um")
print(f"Fitted slope with self-absorption {slope_curved:.2f} {S}")
print(f"Fitted slope with {mismatch:.1f} nm spot mismatch {slope_spot:.2f} {S}")
print(f"Same, corrected for repeatability only {spot_corrected:.2f} {S}")
print(f"Fitted slope with {100*scale:.0f} % stylus scale error {slope_scale:.2f} {S}")
print(f"Fitted slope, stylus noise proportional to t {slope_prop:.3f} {S}")
print(f"Density: relative spread {100*dens_sd:.1f} %, correlation {rho:.1f}")
print(f"Fitted slope with that density effect {slope_dens:.2f} {S}")
print("verified")
```

Printed output:

```
Mean thickness 50 nm; true spread 2.0 nm
Stylus repeatability 1.0 nm; observed spread 2.236 nm
True variance 4.00 nm^2; observed 5.00 nm^2
Tool: background 200 counts/s, true slope 100 counts/s per nm
Tool noise 35 counts/s; wafers 25
Counting noise in 10 s: 22.8 counts/s
Density-scatter noise: 25.0 counts/s
Attenuation factor 0.800 (no unit)
Fitted slope 80.00 counts/s per nm
Fitted intercept 1200.0 counts/s
Fitted slope with noiseless tool 80.00 counts/s per nm
Inverted reverse-regression slope 103.06 counts/s per nm
Skewed discrete case: factor 0.8273, slope 82.73 counts/s per nm
Assigned-setpoint slope 100.00 counts/s per nm
Shared error, equal in nm: slope 100.00 counts/s per nm
Shared error, doubled in tool: slope 120.00 counts/s per nm
Mean truth when stylus reads 54 nm: 53.20 nm
Rms prediction error, fitted line 96.0 counts/s
Rms prediction error, true line 105.9 counts/s
Film of 54 nm: mean signal 5600 counts/s
Its thickness from inverted fitted line 55.00 nm
Simulated calibrations: 100000
Slope mean, simulated 80.01 counts/s per nm
Slope deviation: formula 9.16, simulated 9.19 counts/s per nm
Chance slope exceeds truth: formula 1.59 %
Chance slope exceeds truth: simulated 1.61 %
Corrected slope, 25 wafers: median 100.4 counts/s per nm
Corrected slope, 16-84 % range: 91.4 to 111.5 counts/s per nm
With 400000 wafers: plain 79.81, corrected 99.99 counts/s per nm
Average of 4 readings: factor 0.9412 (no unit)
Average of 4 readings: simulated slope 94.13 counts/s per nm
True spread doubled to 4 nm: slope 94.12 counts/s per nm
For factor 0.99: 25 readings per wafer
For factor 0.99: or true spread 9.95 nm, one reading
Mo K-line attenuation length (rough) 8 um
Fitted slope with self-absorption 79.50 counts/s per nm
Fitted slope with 0.5 nm spot mismatch 76.19 counts/s per nm
Same, corrected for repeatability only 94.12 counts/s per nm
Fitted slope with 1 % stylus scale error 79.52 counts/s per nm
Fitted slope, stylus noise proportional to t 79.974 counts/s per nm
Density: relative spread 0.5 %, correlation 0.2
Fitted slope with that density effect 82.00 counts/s per nm
verified
```
